# Doping silicon moves its Fermi level, not its band offsets with silica

A band offset is the difference between two band edges at the same place. Adding one constant to every electron energy leaves it unchanged, and the Fermi level does not enter its definition. While the bonding and the band gaps stay fixed, doping can therefore change the offset only through the potential difference across the thin layer that joins the two materials.

The available quantities are the charge $e$, the dopant density $N$, a permittivity $\varepsilon$, the layer thickness $\ell$ and the width $W$ of the space charge in the silicon. The space charge per area is of order $eNW$, its field is of order $eNW/\varepsilon$, and the energy change across the layer is

$$
|\delta(\Delta E_c)|\sim \frac{e^2NW\ell}{\varepsilon}.
$$

If the space charge lies within $\ell$ itself, $W$ is replaced by $\ell$. This energy is small because $\ell$ is atomic. The bending across the whole space charge, of order $e^2NW^2/\varepsilon$, is larger by a factor of order $W/\ell$ if the permittivities are similar. In the capacitors below, with a layer of 0.3 nm, the layer's lower permittivity and a factor of one half reduce this ratio from nearly 200 to about 35.

Electron energy points up, and both offsets are positive:

$$
\Delta E_c=E_c^{\rm ox}-E_c^{\rm Si},\qquad \Delta E_v=E_v^{\rm Si}-E_v^{\rm ox}.
$$

## A counter-example

Suppose it is claimed that p-type silicon has its offsets with silica exchanged, or greatly altered, compared with n-type silicon. A simple model in which the potential step between the materials is solved for, not fixed in advance, shows no such change. Its gaps and orbital energies are illustrative inputs that largely set the offset itself. The model therefore shows how the offset responds when donors replace acceptors in an isolated chain, and does not predict the offsets of real silica. Because the chain is neutral as a whole and its oxide is insulating, the silicon's total charge is nearly the same for both dopants, which favours a small response. The space charge that a gate induces is absent here; its effect is derived and estimated further on.

Take a chain of atomic planes with one orbital per atom and alternating hoppings $-t_1,-t_2$. With phase $\theta$ per two-atom cell, the Hamiltonian has zero diagonal and off-diagonal element $-(t_1+t_2e^{-i\theta})$, so

$$
E=\pm\sqrt{t_1^2+t_2^2+2t_1t_2\cos\theta}.
$$

The root is smallest at $\theta=\pi$, which puts the band edges at $\pm|t_1-t_2|$. The silicon-like part has 100 sites with hoppings 1.56 and 1.00 eV, hence edges at $\pm0.56$ eV. The oxide-like part has 24 sites with 4.90 and 0.40 eV, hence edges at $\pm4.50$ eV, and its orbitals lie 1.0 eV lower. A hopping of 1.0 eV joins the parts.

Each site $j$ holds $n_j$ electrons, filled by Fermi statistics at 300 K, and an ion of charge $Z_je$. The electron potential energy follows from charged planes of area $A$ per atom:

$$
U_i=c-\frac{e^2}{2\varepsilon_0A}\sum_j|x_i-x_j|\,(n_j-Z_j),\qquad \sum_j(n_j-Z_j)=0 .
$$

The constant $c$ is fixed by neutrality. Silicon's plane spacing (0.543/4 nm) and atomic area ($0.543^2/2$ nm²) are used. Donors or acceptors at $10^{19}$ cm⁻³ change $Z_j$ by $\pm2.0\times10^{-4}$ on the silicon side. Real silicon at this density is close to degenerate and its gap narrows by roughly 80 meV; the chain leaves out both effects and isolates the electrostatic response. Levels and potential are solved together.

With $\bar U$ averaged over four sites about 1.1 nm from the interface on each side, the offsets read at that distance are

$$
\Delta E_c=(4.50-0.56)\,{\rm eV}+\Delta,\qquad \Delta E_v=(4.50-0.56)\,{\rm eV}-\Delta,
$$

$$
\Delta=-1.0\,{\rm eV}+\bar U_{\rm ox}-\bar U_{\rm Si}.
$$

For donors the solution has $\bar U_{\rm ox}-\bar U_{\rm Si}=0.173$ eV, so $\Delta=-0.827$ eV, $\Delta E_c=3.113$ eV and $\Delta E_v=4.767$ eV. For acceptors the step is 0.189 eV, giving 3.129 and 4.751 eV. The Fermi level has meanwhile moved from 0.424 eV above midgap to 0.424 eV below it. A Fermi-level shift of 848 meV accompanies a change of only 16 meV in this reading. Nearly all of the 16 meV is band bending in the silicon between the interface and the averaging sites. Read 0.3 nm from the interface on each side, the change is about 1 meV.

The energy levels of the region around the interface (12 silicon sites and the oxide) give a second reading: $\Delta E_c$ changes by $+10.6$ meV and $\Delta E_v$ by $-10.7$ meV. These changes are smaller because the silicon levels sample the potential closer to the interface, on average 0.8 nm away. Both readings include some silicon band bending and so overstate the change at the junction itself.

Bonding acts more strongly. About 0.0068 electron per chain passes into the oxide for either dopant, some 34 times the dopant charge per atom. Raising the interface hopping from 0.5 to 2.0 eV, with donors kept fixed, moves $\Delta E_c$ from 2.98 to 3.39 eV, a change of 410 meV.

The same chain shows how a false offset change arises. If the oxide levels are compared with the band-edge levels of the whole silicon slab, $\Delta E_c$ appears to change by 56 meV. Those levels lie mostly in the middle half of the slab, and the potential at its centre predicts an apparent change of 61 meV. Most of this is band bending between mid-slab and interface. The levels also reach beyond the middle of the slab, so the 56 and 61 meV need not coincide.

## The general statement and its proof

Let the bonding and composition of the interface be fixed, let the silicon be nondegenerate, and let no dense set of interface states change its charge. Then exchanging donors for acceptors changes $\Delta E_c$ by no more than the change in potential energy across the joining layer, and $\Delta E_v$ by the opposite amount.

Each band edge lies at a fixed height, a bulk property, above the local mean potential energy: $E_c=\bar U+c_{\rm Si}$ in silicon and $E_c=\bar U+c_{\rm ox}$ in the oxide. Let $x$ point into the silicon and let the layer occupy $-\ell<x<0$. Then

$$
\Delta E_c=c_{\rm ox}-c_{\rm Si}+S,\qquad S=\bar U(-\ell)-\bar U(0).
$$

Doping leaves the first two terms alone, apart from gap narrowing, treated below. Write $\delta$ for "p-type minus n-type" and $F$ for the field, positive toward the silicon. Since $U=-e\phi$ and $\phi(-\ell)-\phi(0)=\int F\,dx$,

$$
\delta(\Delta E_c)=\delta S=-e\int_{-\ell}^{0}\delta F\,dx .
$$

The layer's bonds respond to this weak extra field as a dielectric of permittivity $\varepsilon_L$. If $Q_s$ is the charge per area in the silicon, Gauss's law, with zero field deep inside, gives $\varepsilon_L\,\delta F=-\delta Q_s$ when the layer itself gains no charge. Hence

$$
\delta(\Delta E_c)=\frac{e\,\ell\,\delta Q_s}{\varepsilon_L}.
$$

Because $\Delta E_c+\Delta E_v=E_g^{\rm ox}-E_g^{\rm Si}$ is fixed, $\delta(\Delta E_v)=-\delta(\Delta E_c)$. This is the form found at the start, with $|Q_s|\approx eNW$.

Band bending does not alter the argument. It shifts the silicon edges at $x=0$ and the adjoining oxide edges by the same energy, apart from the small drop across the layer.

## What does change: two capacitors

Two capacitors differ in their substrate alone: $10^{17}$ cm⁻³ donors or acceptors. Both have 5 nm of oxide and the same metal gate, held at zero voltage relative to the silicon bulk, at 300 K. Rough typical inputs are $E_g^{\rm Si}=1.12$ eV, $E_g^{\rm ox}=9.0$ eV and $\Delta E_c=3.20$ eV, so $\Delta E_v=9.0-1.12-3.20=4.68$ eV. The offset is assumed here; the example shows its consequences.

**Fermi level.** With full ionisation and Boltzmann statistics, $n=n_ie^{(E_F-E_i)/kT}$ and $p=n_ie^{-(E_F-E_i)/kT}$, where $E_i$ is the Fermi level of undoped silicon. Neutrality for donors, $n-p=N$, reads $2n_i\sinh[(E_F-E_i)/kT]=N$. Acceptors reverse the sign, so

$$
E_F-E_i=\pm kT\,\operatorname{arsinh}\frac{N}{2n_i}.
$$

With $n_i=8.78\times10^9$ cm⁻³ and $kT=0.02585$ eV this is $\pm0.420$ eV. The undoped level lies $kT\ln(N_c/n_i)=0.566$ eV below $E_c$, for $N_c=2.8\times10^{19}$ cm⁻³. Hence $E_c-E_F=0.146$ eV (n) and 0.986 eV (p), a shift of 0.840 eV. Full Fermi–Dirac integrals agree within 0.1 meV.

**Flat-band voltage.** Without oxide charge, the oxide edge is level at flat band. Seen from the gate it lies $\Phi_G=3.75$ eV above the gate's Fermi level, which is itself $eV_{FB}$ below that of the silicon. Seen from the silicon it lies $(E_c-E_F)+\Delta E_c$ above the silicon's Fermi level. Equating the two,

$$
eV_{FB}=\Phi_G-\Delta E_c-(E_c-E_F).
$$

This gives $3.75-3.20-0.146=+0.404$ V for n-type and $3.75-3.20-0.986=-0.436$ V for p-type. The whole difference is the Fermi-level shift.

**Band bending.** Let $\psi$ be the potential relative to the silicon bulk. Multiplying $\psi''=-\rho/\varepsilon_{\rm Si}$ by $\psi'$ and integrating from the bulk, where $\psi=\psi'=0$, gives the surface field

$$
F_s^2=-\frac{2}{\varepsilon_{\rm Si}}\int_0^{\psi_s}\rho\,d\psi .
$$

For p-type silicon in depletion, electrons are negligible and $\rho=eN(e^{-e\psi/kT}-1)$. The integral is $-eN[\psi_s-(kT/e)(1-e^{-e\psi_s/kT})]$, and the last exponential is negligible, so

$$
F_s^2=\frac{2eN}{\varepsilon_{\rm Si}}\left(\psi_s-\frac{kT}{e}\right).
$$

Continuity of displacement supplies the second relation, with $V_G=0$:

$$
\varepsilon_{\rm ox}\frac{-V_{FB}-\psi_s}{t_{\rm ox}}=\varepsilon_{\rm Si}F_s .
$$

The solution is $\psi_s=+0.298$ V. As a check, the oxide field is $(0.4358-0.2981)/5=0.0275$ V/nm, or 0.275 MV/cm. Multiplying by $3.9/11.7$ gives $F_s=0.0092$ V/nm, which is also what the formula for $F_s^2$ yields. The n-type case, with signs reversed, has $\psi_s=-0.273$ V and an oxide field of $-0.262$ MV/cm. A finite-difference solution of Poisson's equation gives the same surface potentials to 0.1 mV.

At the interface, the energies relative to $E_F$ are:

| Edge | n-type (eV) | p-type (eV) |
|---|---:|---:|
| oxide $E_c$ | 3.619 | 3.888 |
| silicon $E_c$ | 0.419 | 0.688 |
| silicon $E_v$ | −0.701 | −0.432 |
| oxide $E_v$ | −5.381 | −5.112 |

All four edges differ by the same 0.269 eV between the columns. This is less than 0.840 eV because the bands bend up in n-type and down in p-type silicon.

The distance from $E_F$ to the oxide conduction edge at flat band does depend on doping: 3.346 eV for n-type and 4.186 eV for p-type. Reading this distance as the offset produces the false conclusion. The distance from the silicon valence edge to the oxide conduction edge is $1.12+3.20=4.32$ eV for both.

## Size of the corrections and failure of the statement

For a joining layer 0.3 nm thick, with the oxide's permittivity, the fields differ by 0.0537 V/nm and $\Delta E_c$ is 16 meV smaller for p-type than for n-type silicon. The chain's reading of 16 meV has the opposite sign and another origin, so the equal size is a coincidence. An exchange of the offsets would need $4.68-3.20=1.48$ eV across that layer, a field change of about 49 MV/cm. Silica breaks down at roughly 10 MV/cm.

These inputs resemble an ordinary metal-gate capacitor on moderately doped silicon. Real devices depart from the assumptions as follows.

- **Heavy doping** narrows the silicon gap. An empirical formula (Slotboom–de Graaff) gives 6 meV at $10^{17}$ cm⁻³ and about 125 meV at $10^{20}$ cm⁻³. The offsets then change noticeably but are not reversed.
- **Interface traps** at $10^{11}$ eV⁻¹cm⁻², recharged over the full 0.840 eV, as happens at flat band, change the step by about 1 meV, opposite in sign to the dopants' effect, and widen the flat-band difference between the two types by 20 mV. Much denser traps cannot be treated by this linear estimate, because their charge itself limits how far the Fermi level moves at the interface. The premise of the statement is then not met.
- **Different bonding**, for instance if a dopant collects at the interface and alters its chemistry, removes the premise. The chain shows that such changes can outweigh the dopant's charge.
- **Temperature** of 400 K lowers the silicon gap by about 28 meV for both types and reduces the Fermi-level shift to 0.69 eV.

An emission barrier can differ noticeably between the capacitors while the offset hardly changes. In the p-type case the oxide field pulls electrons toward the gate, and the image force lowers their barrier by roughly 0.1 eV. In the n-type case the field opposes emission. Confinement at the p-type surface raises the lowest electron level by roughly 36 meV. Incomplete ionisation of the acceptors shifts $E_F$ by about 3 meV, and tunnelling through 5 nm of oxide, with a factor near $10^{-25}$, is negligible here. The remaining values are in the numerical output.

## Calculated quantities

```
CHAIN MODEL (chosen parameters, offset is an outcome)
doping 1.0e+19 cm^-3 = 2.00e-04 e per atom
n-type: Fermi level minus midgap +0.424 eV
n-type: dEc 3.1126 eV, dEv 4.7674 eV (potential)
n-type: electrons moved into oxide 0.00683 e per chain
p-type: Fermi level minus midgap -0.424 eV
p-type: dEc 3.1288 eV, dEv 4.7512 eV (potential)
p-type: electrons moved into oxide 0.00682 e per chain
Fermi-level shift n to p -0.848 eV
dEc change n to p, potential near interface +16.17 meV
changes, levels of interface region (12 Si sites): dEc +10.64, dEv -10.67 meV
apparent changes, levels of whole slab: dEc +56.03, dEv -56.03 meV
apparent dEc change, potential in mid-slab +61.30 meV
dEc at interface hopping 0.5 eV 2.9845 eV
dEc at interface hopping 2.0 eV 3.3943 eV
dEc change caused by bonding +409.7 meV
CAPACITOR (rough typical inputs, zero gate voltage)
T 300 K, kT 0.02585 eV, doping 1.0e+17 cm^-3
gaps: Si 1.12 eV, oxide 9.00 eV; oxide thickness 5.0 nm
dEc 3.20 eV, dEv 4.68 eV, gate barrier 3.75 eV
Nc 2.8e+19, Nv 1.8e+19, ni 8.78e+09 cm^-3
relative permittivity: Si 11.7, oxide 3.9
n: bulk Ec-EF 0.1457 eV (Fermi-Dirac 0.1456 eV)
n: flat-band voltage +0.4043 V
n: surface potential -0.2731 V (grid -0.2731 V)
n: oxide field toward silicon -0.262 MV/cm
n: interface Ec-EF, Si 0.419 eV, oxide 3.619 eV
n: interface Ev-EF, Si -0.701, oxide -5.381 eV
n: bulk EF to oxide Ec at flat band 3.346 eV
p: bulk Ec-EF 0.9858 eV (Fermi-Dirac 0.9858 eV)
p: flat-band voltage -0.4358 V
p: surface potential +0.2981 V (grid +0.2981 V)
p: oxide field toward silicon +0.275 MV/cm
p: interface Ec-EF, Si 0.688 eV, oxide 3.888 eV
p: interface Ev-EF, Si -0.432, oxide -5.112 eV
p: bulk EF to oxide Ec at flat band 4.186 eV
Fermi-level shift n to p -0.8401 eV
Si valence edge to oxide conduction edge 4.32 eV
NEGLECTED EFFECTS (rough sizes)
gap narrowing: 6.4 meV at 1e17, 125 meV at 1e20 cm^-3
n/p difference in drop over 0.3 nm layer 16.1 meV
traps 1e11 /(eV cm^2): step 1.17 meV, VFB 19.5 mV
image-force barrier lowering, p case 0.137 eV
electron confinement energy, p surface 35.5 meV
neutral acceptors 11.2 %, EF shift 3.1 meV
log10 tunnelling factor, flat 3.2 eV barrier, mass 0.4: -25.2
400 K: Si gap drops 27.6 meV, EF shift n to p -0.689 eV
```
